# Predissociation widths of a Morse state and their Airy oscillation with v: verification in Python

```python
# Result under test: predissociation width of Morse level v crossed by a repulsive curve,
#   Gamma = 4 pi W^2 omega_v sqrt|zeta| Ai(-zeta)^2 / (u_c dF),  |zeta| = (3 Phi/2)^(2/3)
# W: constant coupling; omega_v = dE/dv; u_c: speed at the crossing (modulus);
# dF: difference of slopes at the crossing; Phi: phase-space area between the two
# trajectories from p = 0 to the crossing momentum; zeta < 0 below the crossing.
# Hartree atomic units; x = R - Re.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, eigvals
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

mu, D, a, W = 30000.0, 0.2, 1.0, 2.0e-4
inner_curve = (0.007, 8.0, -0.05)    # A, b, C of A exp(-b x) + C
outer_curve = (0.25, 3.0, -0.02)
levels = np.arange(41)
omega0 = a * np.sqrt(2 * D / mu)


def morse(x):
    return D * (1 - np.exp(-a * x))**2


def repulsive(x, curve):
    A, b, C = curve
    return A * np.exp(-b * x) + C


def level_energy(v):
    return omega0 * (v + 0.5) - (omega0 * (v + 0.5))**2 / (4 * D)


def level_spacing(v):
    return omega0 - omega0**2 * (v + 0.5) / (2 * D)


# Sinc grid for the bound states, finer grid for the continuum
dx, refine = 0.02, 20
h = dx / refine
x_fine = -0.8 + h * np.arange(200 * refine + 1)
x_grid = x_fine[::refine]
n_grid = len(x_grid)
diff = np.subtract.outer(np.arange(n_grid), np.arange(n_grid))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(diff) / safe**2)
kinetic = kinetic / (2 * mu * dx**2)
grid_energy, vectors = eigh(kinetic + np.diag(morse(x_grid)))
E = level_energy(levels)
assert np.max(np.abs(grid_energy[:41] - E)) < 1e-8
bound = vectors[:, :41].copy()
for v in levels:                      # positive sign on the inner side
    first = np.argmax(np.abs(bound[:, v]) > 1e-3)
    bound[:, v] *= np.sign(bound[first, v])


def overlaps_from_definition(curve):
    """Overlap of each bound state with the energy-normalized continuum state."""
    g = 2 * mu * (E[None, :] - repulsive(x_fine, curve)[:, None])
    u = np.zeros_like(g)
    u[1] = 1e-120
    weight = 1 + h**2 * g / 12
    for n in range(1, len(x_fine) - 1):
        u[n + 1] = ((12 - 10 * weight[n]) * u[n] - weight[n - 1] * u[n - 1]) / weight[n + 1]
    gap = 10
    k = np.sqrt(g[-1 - gap // 2])
    u1, u2, angle = u[-1 - gap], u[-1], k * gap * h
    amplitude = np.sqrt(u1**2 + u2**2 - 2 * u1 * u2 * np.cos(angle)) / np.abs(np.sin(angle))
    u *= np.sqrt(2 * mu / (np.pi * k)) / amplitude
    return np.sqrt(dx) * np.sum(bound * u[::refine], axis=0)


class Crossing:
    def __init__(self, curve, bracket, limb):
        self.curve, self.limb = curve, limb      # limb: +1 inner, -1 outer
        gap = morse(x_fine) - repulsive(x_fine, curve)
        assert np.sum(gap[1:] * gap[:-1] < 0) == 1
        self.x = brentq(lambda x: morse(x) - repulsive(x, curve), *bracket, xtol=1e-15)
        self.E = morse(self.x)
        y = np.exp(-a * self.x)
        self.s1 = 2 * D * a * y * (1 - y)
        self.s2 = -curve[1] * (self.E - curve[2])
        self.dF = abs(self.s1 - self.s2)
        self.inverse = abs(1 / self.s1 - 1 / self.s2)

    def phase(self, energy):
        A, b, C = self.curve
        side = np.sign(energy - self.E)

        def separation(q):
            U = energy - side * q * q / (2 * mu)
            x1 = -np.log(1 + self.limb * np.sqrt(U / D)) / a
            return x1 - np.log(A / (U - C)) / b
        q_c = np.sqrt(2 * mu * abs(energy - self.E))
        return abs(quad(separation, 0, q_c, epsabs=1e-12)[0])

    def zeta(self, energy):
        return np.sign(energy - self.E) * (1.5 * self.phase(energy))**(2 / 3)

    def area_width(self, energy, omega):
        z = self.zeta(energy)
        speed = np.sqrt(2 * abs(energy - self.E) / mu)
        return 4 * np.pi * W**2 * omega * np.sqrt(abs(z)) * airy(-z)[0]**2 / (speed * self.dF)

    def linear_width(self, energy, omega):
        z = (energy - self.E) * (2 * mu)**(1 / 3) * self.inverse**(2 / 3)
        factor = mu * (self.inverse / (2 * mu))**(1 / 3) / self.dF
        return 4 * np.pi * W**2 * omega * factor * airy(-z)[0]**2

    def cosine_width(self, energy, omega):
        speed = np.sqrt(2 * (energy - self.E) / mu)
        return 4 * W**2 * omega * np.cos(self.phase(energy) - np.pi / 4)**2 / (speed * self.dF)


inner = Crossing(inner_curve, (-0.7, -0.05), +1)
outer = Crossing(outer_curve, (0.1, 1.5), -1)
omega = level_spacing(levels)
overlap = overlaps_from_definition(inner_curve)
golden = 2 * np.pi * W**2 * overlap**2
area = np.array([inner.area_width(e, w) for e, w in zip(E, omega)])
linear = np.array([inner.linear_width(e, w) for e, w in zip(E, omega)])
peak = golden.max()
area_error = np.max(np.abs(area - golden)) / peak
linear_error = np.max(np.abs(linear - golden)) / peak
# Leading-order semiclassics: errors of a few percent of the peak are expected
assert area_error < 0.08
assert linear_error > area_error
cosine = np.array([inner.cosine_width(E[v], omega[v]) for v in range(20, 41)])
cosine_error = np.max(np.abs(cosine - golden[20:])) / peak
assert cosine_error < 0.10

# The area law must pass into the linear law on both sides of the crossing
for shift in (1e-5, -1e-5):
    ratio = inner.area_width(inner.E + shift, 1.0) / inner.linear_width(inner.E + shift, 1.0)
    assert abs(ratio - 1) < 0.01

# Overlap of two linear-potential states with opposite slopes, by quadrature
F1, F2, excess = 0.10, 0.15, 0.012
c1, c2 = (2 * mu * F1)**(1 / 3), (2 * mu * F2)**(1 / 3)
t = np.linspace(-2, 2, 40001)
product = airy(c1 * (t - excess / F1))[0] * airy(-c2 * (t + excess / F2))[0]
direct = (np.sum(product) * (t[1] - t[0]) * c1 * c2)**2 / (F1 * F2)
inv = 1 / F1 + 1 / F2
z_lin = excess * (2 * mu)**(1 / 3) * inv**(2 / 3)
formula = 2 * mu * (inv / (2 * mu))**(1 / 3) / (F1 + F2) * airy(-z_lin)[0]**2
assert abs(direct / formula - 1) < 1e-6

# Zeros of the width between levels: signed overlap against zeros of Ai
spline_zeros = CubicSpline(levels[8:], overlap[8:]).roots(extrapolate=False)
airy_zeros = []
for target in -ai_zeros(4)[0]:
    if target < inner.zeta(E[-1]):
        airy_zeros.append(brentq(lambda v: inner.zeta(level_energy(v)) - target, 8, 40))
assert len(airy_zeros) >= 2 and len(spline_zeros) >= 2
for found, predicted in zip(spline_zeros, airy_zeros):
    assert abs(found - predicted) < 0.4

# Widths of the full two-channel problem by complex scaling, without the golden rule
theta = 0.1
x_rot = x_grid * np.exp(1j * theta)
T_rot = kinetic * np.exp(-2j * theta)
coupling = W * np.eye(n_grid)
H = np.block([[T_rot + np.diag(morse(x_rot)), coupling],
              [coupling, T_rot + np.diag(repulsive(x_rot, inner_curve))]])
poles = eigvals(H)
resonance = np.array([-2 * poles[np.argmin(np.abs(poles - e))].imag for e in E])
golden_error = np.max(np.abs(resonance - golden)) / peak
assert golden_error < 0.01

# The same law for a crossing on the outer limb
golden_out = 2 * np.pi * W**2 * overlaps_from_definition(outer_curve)**2
area_out = np.array([outer.area_width(e, w) for e, w in zip(E, omega)])
outer_error = np.max(np.abs(area_out - golden_out)) / golden_out.max()
assert outer_error < 0.08
advance_in = inner.phase(E[21]) - inner.phase(E[20])
advance_out = outer.phase(E[21]) - outer.phase(E[20])
assert advance_out > advance_in

v_cross = brentq(lambda v: level_energy(v) - inner.E, 0, 40)
v_peak = int(np.argmax(golden))
to_cm = physical_constants['hartree-inverse meter relationship'][0] / 100
to_ps = physical_constants['atomic unit of time'][0] * 1e12
print(f"mu = {mu:.0f} m_e, D = {D} Eh, a = {a} 1/a0, W = {W:.1e} Eh")
print("inner-limb repulsive curve: A = %g Eh, b = %g 1/a0, C = %g Eh" % inner_curve)
print(f"harmonic frequency omega0 = {omega0:.6f} Eh")
print(f"crossing: x = {inner.x:.4f} a0, Ec = {inner.E:.5f} Eh, at v = {v_cross:.2f}")
print(f"slopes at crossing: V1' = {inner.s1:.4f}, V2' = {inner.s2:.4f} Eh/a0")
print("v, E_v (Eh), zeta, widths (Eh): golden rule, area Airy, linear Airy")
for v in levels:
    print(f"{v:2d} {E[v]:.5f} {inner.zeta(E[v]):7.3f} {golden[v]:.3e} {area[v]:.3e} {linear[v]:.3e}")
print("zeros in v from signed overlap:", " ".join(f"{z:.2f}" for z in spline_zeros))
print("zeros in v from Ai(-zeta):", " ".join(f"{z:.2f}" for z in airy_zeros))
print(f"largest width: v = {v_peak}, {peak:.3e} Eh = {peak * to_cm:.3f} cm^-1, "
      f"lifetime {to_ps / peak:.2f} ps")
print(f"largest error / peak width: area {area_error:.4f}, linear {linear_error:.4f}")
print(f"same for cosine form, v = 20 to 40: {cosine_error:.4f}")
print(f"golden rule against complex scaling, error / peak: {golden_error:.1e}")
print("outer-limb repulsive curve: A = %g Eh, b = %g 1/a0, C = %g Eh" % outer_curve)
print(f"outer crossing: x = {outer.x:.4f} a0, Ec = {outer.E:.5f} Eh, "
      f"area-law error / peak {outer_error:.4f}")
print(f"phase advance v = 20 to 21: inner {advance_in:.3f} rad, outer {advance_out:.3f} rad")
print("finished without a failed check")
```

Output:

```
mu = 30000 m_e, D = 0.2 Eh, a = 1.0 1/a0, W = 2.0e-04 Eh
inner-limb repulsive curve: A = 0.007 Eh, b = 8 1/a0, C = -0.05 Eh
harmonic frequency omega0 = 0.003651 Eh
crossing: x = -0.2935 a0, Ec = 0.02328 Eh, at v = 6.07
slopes at crossing: V1' = -0.1830, V2' = -0.5862 Eh/a0
v, E_v (Eh), zeta, widths (Eh): golden rule, area Airy, linear Airy
 0 0.00182  -2.806 5.568e-10 5.502e-10 5.999e-09
 1 0.00544  -2.123 4.874e-09 5.014e-09 1.633e-08
 2 0.00902  -1.590 2.236e-08 2.313e-08 4.079e-08
 3 0.01258  -1.135 7.110e-08 7.358e-08 9.322e-08
 4 0.01609  -0.730 1.751e-07 1.809e-07 1.941e-07
 5 0.01958  -0.363 3.538e-07 3.643e-07 3.661e-07
 6 0.02303  -0.024 6.063e-07 6.217e-07 6.210e-07
 7 0.02645   0.292 8.990e-07 9.172e-07 9.378e-07
 8 0.02983   0.588 1.166e-06 1.183e-06 1.242e-06
 9 0.03318   0.868 1.328e-06 1.338e-06 1.412e-06
10 0.03650   1.134 1.323e-06 1.321e-06 1.325e-06
11 0.03979   1.387 1.135e-06 1.120e-06 9.558e-07
12 0.04304   1.629 8.105e-07 7.862e-07 4.433e-07
13 0.04626   1.861 4.448e-07 4.192e-07 6.155e-08
14 0.04944   2.084 1.489e-07 1.311e-07 4.305e-08
15 0.05259   2.298 6.967e-09 3.310e-09 3.686e-07
16 0.05571   2.505 4.453e-08 5.592e-08 7.286e-07
17 0.05880   2.705 2.204e-07 2.417e-07 7.672e-07
18 0.06185   2.899 4.462e-07 4.683e-07 4.334e-07
19 0.06487   3.086 6.233e-07 6.368e-07 6.514e-08
20 0.06785   3.268 6.814e-07 6.804e-07 4.661e-08
21 0.07080   3.445 6.029e-07 5.878e-07 3.677e-07
22 0.07372   3.616 4.247e-07 4.013e-07 6.169e-07
23 0.07661   3.783 2.185e-07 1.959e-07 4.750e-07
24 0.07946   3.945 6.006e-08 4.668e-08 1.226e-07
25 0.08228   4.103 6.652e-11 4.890e-10 1.181e-08
26 0.08506   4.256 4.826e-08 6.158e-08 2.654e-07
27 0.08781   4.406 1.742e-07 1.946e-07 5.100e-07
28 0.09053   4.552 3.227e-07 3.421e-07 3.961e-07
29 0.09321   4.694 4.366e-07 4.474e-07 8.828e-08
30 0.09587   4.833 4.764e-07 4.746e-07 2.132e-08
31 0.09848   4.969 4.324e-07 4.186e-07 2.687e-07
32 0.10107   5.101 3.242e-07 3.029e-07 4.465e-07
33 0.10362   5.231 1.904e-07 1.687e-07 2.890e-07
34 0.10614   5.357 7.416e-08 5.867e-08 3.487e-08
35 0.10862   5.480 8.568e-09 3.668e-09 5.423e-08
36 0.11107   5.601 7.675e-09 1.413e-08 2.956e-07
37 0.11349   5.719 6.456e-08 7.956e-08 3.820e-07
38 0.11588   5.834 1.560e-07 1.744e-07 1.861e-07
39 0.11823   5.946 2.514e-07 2.672e-07 4.809e-09
40 0.12055   6.056 3.225e-07 3.308e-07 9.703e-08
zeros in v from signed overlap: 15.28 25.03 35.51
zeros in v from Ai(-zeta): 15.19 24.91 35.33
largest width: v = 9, 1.328e-06 Eh = 0.292 cm^-1, lifetime 18.21 ps
largest error / peak width: area 0.0192, linear 0.5149
same for cosine form, v = 20 to 40: 0.0234
golden rule against complex scaling, error / peak: 2.7e-04
outer-limb repulsive curve: A = 0.25 Eh, b = 3 1/a0, C = -0.02 Eh
outer crossing: x = 0.5186 a0, Ec = 0.03275 Eh, area-law error / peak 0.0009
phase advance v = 20 to 21: inner 0.323 rad, outer 2.016 rad
finished without a failed check
```
